# The ceiling on internal temperature rise in a reacting porous pellet: a numerical check

```python
"""
Result under test: in a steady porous pellet with constant transport data and
uniform surface values,  T - Ts = (Q D / lam) (Cs - C),  so the internal rise
cannot exceed Q D Cs / lam, whatever the admissible kinetic law.
Q: heat released per mole of reactant; D: effective diffusivity;
lam: effective conductivity; C, T: reactant concentration and temperature;
Cs, Ts: their surface values.
Scaled symbols: c = C/Cs, u = (T-Ts)/(Q D Cs/lam), r = radius/pellet radius.
The worked case is Mg vapour entering porous boron; its data are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import dstn, idstn
from scipy.integrate import simpson, solve_bvp, solve_ivp
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def solve_sphere(rate, diffusivity=lambda r, c, u: np.ones_like(r)):
    """Solve both balances; unknowns are c, inward gas flux, u and du/dr."""
    def equations(r, y):
        c, flux, u, slope = y
        source = rate(c, u)
        return np.vstack([flux / diffusivity(r, c, u), source, slope, -source])

    def boundary(center, surface):
        return np.array([center[1], center[3], surface[0] - 1, surface[2]])

    r = np.linspace(0, 1, 101)
    guess = np.vstack([0.5 + 0.5*r**2, r, 0.5 - 0.5*r**2, -r])
    solution = solve_bvp(equations, boundary, r, guess,
                         S=np.diag([0., -2., 0., -2.]),
                         tol=1e-7, max_nodes=20000)
    assert solution.status == 0, solution.message
    return solution.sol


radius_grid = np.linspace(0, 1, 4001)


def arrhenius(prefactor, heat_ratio, activation):
    return lambda c, u: prefactor*c*np.exp(
        activation*heat_ratio*u/(1 + heat_ratio*u))


phi = 5.0
laws = {
    "first order": lambda c, u: phi**2*c,
    "fast first order": lambda c, u: 400*c,
    "half order": lambda c, u: 10*np.sqrt(np.maximum(c, 0)),
    "adsorption-inhibited": lambda c, u: 60*c/(1 + 4*c)**2,
    "Arrhenius, exothermic": arrhenius(2, 0.3, 10),
    "Arrhenius, endothermic": arrhenius(20, -0.2, 10),
    "reversible, Ceq=0.2 Cs": lambda c, u: 100*(c - 0.2),
}
print("Sphere: centre C/Cs and |centre temperature change|/ceiling")
center_values = {}
for name, law in laws.items():
    profile = solve_sphere(law)
    c, flux, u, slope = profile(radius_grid)
    green_center = simpson(radius_grid*(1-radius_grid)*law(c, u), x=radius_grid)
    assert np.max(np.abs(u - (1 - c))) < 1e-5
    assert abs(green_center - (1 - c[0])) < 1e-5
    assert c.min() > -1e-6 and u.max() < 1 + 1e-6
    center_values[name] = (c[0], green_center)
    if name == "first order":
        assert abs(c[0] - phi/np.sinh(phi)) < 1e-5
        assert abs(flux[-1] - (phi/np.tanh(phi) - 1)) < 1e-4
    print(f"  {name}: {c[0]:.4f}, {green_center:.4f}")
assert center_values["fast first order"][1] > 0.999
assert center_values["reversible, Ceq=0.2 Cs"][1] < 0.8 + 1e-5

# A zero-order law that keeps consuming absent gas must violate the ceiling.
bad = solve_sphere(lambda c, u: 9 + 0*c)(0.0)
assert bad[0] < 0 and bad[2] > 1
print(f"Unclamped zero order: centre C/Cs = {bad[0]:.3f}, rise/ceiling = {bad[2]:.3f}")

# Transport varying with depth, temperature, or gas composition.
def depth_diffusivity(r, c, u):
    return 1 - 0.7*r**4


c, flux, u, slope = solve_sphere(lambda c, u: 20*c, depth_diffusivity)(radius_grid)
weighted_drop = simpson(depth_diffusivity(radius_grid, c, u)
                        * np.gradient(c, radius_grid, edge_order=2),
                        x=radius_grid)
assert abs(u[0] - weighted_drop) < 1e-5
assert 0.3 < u[0] < 1
print(f"Depth-dependent D: rise/(ceiling from largest D) = {u[0]:.3f}")
print("  Ceiling from surface D/ceiling from largest D = "
      f"{depth_diffusivity(1.0, 1.0, 0.0):.3f}")

power = 1.7
warm_ratio = 0.3
warm = solve_sphere(lambda c, u: 25*c,
                    lambda r, c, u: (1 + warm_ratio*u)**power)(0.0)
integrated_heat = (1 - (1 + warm_ratio*warm[2])**(1-power))/(
    (power-1)*warm_ratio)
assert abs(integrated_heat - (1 - warm[0])) < 1e-5

test_fraction = 0.3
oneway = solve_sphere(lambda c, u: 25*c,
                      lambda r, c, u: 1/(1 - test_fraction*c))(0.0)
oneway_formula = np.log((1-test_fraction*oneway[0])/(1-test_fraction))/test_fraction
assert abs(oneway[2] - oneway_formula) < 1e-5

# Square pellet: finite differences for gas, sine expansion for temperature.
def solve_square(surface_slope, n=79):
    h = 1/(n+1)
    points = np.arange(1, n+1)*h
    x, y = np.meshgrid(points, points, indexing="ij")
    one_dim = diags([-np.ones(n-1), 2*np.ones(n), -np.ones(n-1)],
                    [-1, 0, 1])/h**2
    operator = kron(one_dim, identity(n)) + kron(identity(n), one_dim)
    full = np.repeat((1-surface_slope*np.linspace(0, 1, n+2))[:, None],
                     n+2, axis=1)
    full[1:-1, 1:-1] = 0
    edge = (full[:-2, 1:-1] + full[2:, 1:-1]
            + full[1:-1, :-2] + full[1:-1, 2:])/h**2
    modes = np.arange(1, n+1)
    eigenvalues = np.pi**2*(modes[:, None]**2 + modes[None, :]**2)
    u = np.zeros((n, n))
    for iteration in range(60):
        coefficient = 15*(1+x)*(1+0.5*y)*np.exp(5*0.2*u/(1+0.2*u))
        c = spsolve((operator + diags(coefficient.ravel())).tocsc(),
                    edge.ravel()).reshape(n, n)
        new_u = idstn(dstn(coefficient*c, type=1)/eigenvalues, type=1)
        change = np.max(np.abs(new_u-u))
        u = new_u
        if change < 1e-8:
            break
    assert change < 1e-8
    return x, c, u


for surface_slope in (0.0, 0.5):
    x, c, u = solve_square(surface_slope)
    square_error = np.max(np.abs(u - (1-surface_slope*x-c)))
    # Both discretizations have errors of second order in grid spacing.
    assert square_error < 3e-3
    assert u.max() < 1
    print(f"Square, surface C slope {surface_slope:.1f}: largest error/ceiling = {square_error:.1e}")
mean_surface_error = np.max(np.abs(u - (0.75-c)))
assert mean_surface_error > 0.1
print(f"  Largest grid-point error if mean surface C is used/ceiling = {mean_surface_error:.3f}")

# Time unit is porosity * half-thickness^2 / D in this slab.
def transient_slab(lewis, end_time, n=79, reaction=100.0):
    h = 2/(n+1)
    laplacian = (np.diag(-2*np.ones(n)) + np.diag(np.ones(n-1), 1)
                 + np.diag(np.ones(n-1), -1))/h**2
    eye = np.eye(n)
    matrix = np.block([[laplacian-reaction*eye, np.zeros((n, n))],
                       [lewis*reaction*eye, lewis*laplacian]])
    supply = np.zeros(2*n)
    supply[0] = supply[n-1] = 1/h**2
    start = np.r_[np.ones(n), np.zeros(n)]
    result = solve_ivp(lambda t, y: matrix@y+supply, (0, end_time), start,
                       method="BDF", jac=matrix, rtol=1e-6, atol=1e-8)
    assert result.success
    return result.y[n:].max(), result.y[n+n//2, -1]


# Rough process data, converted to SI only for calculation.
surface_temperature = 1100.0
mg_torr, total_torr = 20.0, 760.0
reaction_heat = 230e3
pellet_diffusivity = 0.20e-4
gas_diffusivity = 1.8e-4
conductivity = 0.50
pellet_radius = 5e-3
porosity = 0.60
boron_density, product_density = 2400.0, 2600.0
boron_heat_capacity = 2000.0
boron_mass, product_mass = 10.81e-3, 45.93e-3
emissivity, gas_conductivity = 0.8, 0.045
decomposition_torr = 0.2

gas_energy = const.R*surface_temperature
surface_concentration = mg_torr*const.torr/gas_energy
ceiling = reaction_heat*pellet_diffusivity*surface_concentration/conductivity
center_rise = ceiling*center_values["first order"][1]
rate_constant = phi**2*pellet_diffusivity/pellet_radius**2
surface_flux = (pellet_diffusivity*surface_concentration/pellet_radius
                * (phi/np.tanh(phi)-1))
film_transfer = (4*emissivity*const.sigma*surface_temperature**3
                 + gas_conductivity/pellet_radius)
film_rise = reaction_heat*surface_flux/film_transfer
bulk_torr = mg_torr + (surface_flux*pellet_radius/gas_diffusivity
                       * gas_energy/const.torr)
fraction = mg_torr/total_torr
oneway_percent = 100*(-np.log1p(-fraction)/fraction-1)
ratio = ceiling/surface_temperature
warm_limit = ((1-(power-1)*ratio)**(-1/(power-1))-1)/ratio
warm_percent = 100*(warm_limit-1)
sensible_percent = 100*2.5*const.R*ceiling/reaction_heat
heat_capacity = (1-porosity)*boron_density*boron_heat_capacity
lewis_example = porosity*conductivity/(pellet_diffusivity*heat_capacity)
boron_capacity = (1-porosity)*boron_density/(2*boron_mass)
boron_time = boron_capacity/(rate_constant*surface_concentration)
thermal_time = pellet_radius**2*heat_capacity/(np.pi**2*conductivity)
volume_ratio = (product_mass/product_density)/(2*boron_mass/boron_density)
final_porosity = 1-(1-porosity)*volume_ratio
assert thermal_time < 0.01*boron_time
assert 0 < final_porosity < porosity

high_peak, high_final = transient_slab(3.0, 4.0)
low_peak, low_final = transient_slab(lewis_example, 600.0)
assert high_peak > 1.5 and abs(high_final-1) < 2e-3
assert low_peak < 1.001 and abs(low_final-1) < 2e-3
print(f"Transient, Le = 3: peak rise/ceiling = {high_peak:.3f}, final centre = {high_final:.3f}")
print(f"Transient, example Le = {lewis_example:.4f}: peak rise/ceiling = {low_peak:.3f}")

print("Mg vapour into porous boron: rough inputs")
print(f"  Surface temperature = {surface_temperature:.0f} K")
print(f"  Surface Mg and total pressure = {mg_torr:.0f}, {total_torr:.0f} Torr")
print(f"  Heat released = {reaction_heat/1000:.0f} kJ/mol Mg")
print(f"  Effective and free-gas D = {pellet_diffusivity*1e4:.2f}, {gas_diffusivity*1e4:.1f} cm2/s")
print(f"  Effective conductivity = {conductivity:.2f} W/(m K)")
print(f"  Radius = {pellet_radius*1000:.1f} mm; porosity = {porosity:.2f}")
print(f"  Boron and MgB2 density = {boron_density:.0f}, {product_density:.0f} kg/m3")
print(f"  Boron heat capacity = {boron_heat_capacity:.0f} J/(kg K)")
print(f"  Emissivity = {emissivity:.1f}; gas conductivity = {gas_conductivity:.3f} W/(m K)")
print(f"  Mg decomposition pressure over MgB2 = {decomposition_torr:.1f} Torr")
print("Results and neglected effects")
print(f"  Surface Mg concentration = {surface_concentration:.4f} mol/m3")
print(f"  Internal temperature-rise ceiling = {ceiling:.3f} K")
print(f"  First-order modulus phi = {phi:.1f}; k = {rate_constant:.1f} 1/s")
print(f"  First-order centre rise = {center_rise:.3f} K")
print(f"  Surface Mg flux = {surface_flux:.3e} mol/(m2 s)")
print(f"  Film heat-transfer coefficient = {film_transfer:.1f} W/(m2 K)")
print(f"  Surface minus furnace temperature = {film_rise:.2f} K")
print(f"  Required Mg pressure far from pellet, neglecting one-way flow = {bulk_torr:.1f} Torr")
print(f"  One-way flow raises ceiling by {oneway_percent:.2f} %")
print(f"  D proportional to T^{power:.1f}, with flux taken as -D grad C despite uneven temperature, raises ceiling by {warm_percent:.2f} %")
print(f"  Reverse reaction lowers ceiling by at most {100*decomposition_torr/mg_torr:.2f} %")
print(f"  Gas sensible heat/reaction heat = {sensible_percent:.3f} %")
print(f"  Thermal relaxation time at fixed surface temperature = {thermal_time:.1f} s")
print(f"  Boron-use time at surface = {boron_time:.0f} s")
print(f"  Product/boron solid-volume ratio = {volume_ratio:.2f}")
print(f"  Porosity after full conversion, fixed outer size = {final_porosity:.2f}")
print("every check passed")
```

Output:

```
Sphere: centre C/Cs and |centre temperature change|/ceiling
  first order: 0.0674, 0.9326
  fast first order: 0.0000, 1.0000
  half order: 0.1018, 0.8982
  adsorption-inhibited: 0.4991, 0.5009
  Arrhenius, exothermic: 0.4401, 0.5599
  Arrhenius, endothermic: 0.3801, 0.6199
  reversible, Ceq=0.2 Cs: 0.2007, 0.7993
Unclamped zero order: centre C/Cs = -0.500, rise/ceiling = 1.500
Depth-dependent D: rise/(ceiling from largest D) = 0.547
  Ceiling from surface D/ceiling from largest D = 0.300
Square, surface C slope 0.0: largest error/ceiling = 5.6e-04
Square, surface C slope 0.5: largest error/ceiling = 3.4e-04
  Largest grid-point error if mean surface C is used/ceiling = 0.244
Transient, Le = 3: peak rise/ceiling = 2.841, final centre = 1.000
Transient, example Le = 0.0078: peak rise/ceiling = 1.000
Mg vapour into porous boron: rough inputs
  Surface temperature = 1100 K
  Surface Mg and total pressure = 20, 760 Torr
  Heat released = 230 kJ/mol Mg
  Effective and free-gas D = 0.20, 1.8 cm2/s
  Effective conductivity = 0.50 W/(m K)
  Radius = 5.0 mm; porosity = 0.60
  Boron and MgB2 density = 2400, 2600 kg/m3
  Boron heat capacity = 2000 J/(kg K)
  Emissivity = 0.8; gas conductivity = 0.045 W/(m K)
  Mg decomposition pressure over MgB2 = 0.2 Torr
Results and neglected effects
  Surface Mg concentration = 0.2915 mol/m3
  Internal temperature-rise ceiling = 2.682 K
  First-order modulus phi = 5.0; k = 20.0 1/s
  First-order centre rise = 2.501 K
  Surface Mg flux = 4.665e-03 mol/(m2 s)
  Film heat-transfer coefficient = 250.5 W/(m2 K)
  Surface minus furnace temperature = 4.28 K
  Required Mg pressure far from pellet, neglecting one-way flow = 28.9 Torr
  One-way flow raises ceiling by 1.34 %
  D proportional to T^1.7, with flux taken as -D grad C despite uneven temperature, raises ceiling by 0.21 %
  Reverse reaction lowers ceiling by at most 1.00 %
  Gas sensible heat/reaction heat = 0.024 %
  Thermal relaxation time at fixed surface temperature = 9.7 s
  Boron-use time at surface = 7615 s
  Product/boron solid-volume ratio = 1.96
  Porosity after full conversion, fixed outer size = 0.22
every check passed
```
